# Crystal truncation rods and their inverse-square decay near Bragg peaks

Q: A crystal diffracts into Bragg peaks. A surface ends the crystal and adds no new period. Why should there be intensity between the peaks?

A: A Bragg peak is sharp in a given direction because many cells are summed in that direction. Parallel to the surface this holds. Along the normal the sum starts abruptly at the surface, and that changes it.

Take elastic, single (kinematic) scattering, with the electric field perpendicular to the scattering plane. Let $z$ be the depth and let the scattered phase be $e^{i\mathbf Q\cdot\mathbf r}$, where $\mathbf Q$ is the momentum transfer. The cells sit at $n_1\mathbf a_1+n_2\mathbf a_2+n_3\mathbf a_3$. The first two vectors lie in the surface and span the area $A$; the third leads to the next layer, a distance $d$ deeper. All layers are alike, so the phase factorizes and the cross-section is

$$\frac{d\sigma}{d\Omega}=r_e^2\,|F|^2\,|S_\parallel|^2\,|S|^2,\qquad S=\sum_{n_3\ge0}e^{in_3x},\quad x=\mathbf Q\cdot\mathbf a_3 .$$

Here $r_e$ is the classical electron radius and $F$ is the sum over the electrons of one cell of one layer.

For $N_1$ cells along $\mathbf a_1$, with $\varphi=\mathbf Q\cdot\mathbf a_1$, the geometric sum gives $\sin^2(N_1\varphi/2)/\sin^2(\varphi/2)$. Its integral over one period is

$$\sum_{n,m}\int_0^{2\pi}e^{i(n-m)\varphi}d\varphi=2\pi N_1 ,$$

because only the $N_1$ terms with $n=m$ survive. At fixed $\varphi\neq2\pi h$ the power stays below $1/\sin^2(\varphi/2)$, so its share of $2\pi N_1$ vanishes as $N_1$ grows. The power therefore tends to $2\pi N_1$ times delta functions at $\varphi=2\pi h$. The second direction behaves alike. Since $d\varphi_1d\varphi_2=A\,d^2Q_\parallel$, a surface of $N_s$ cells gives

$$|S_\parallel|^2\to N_s\frac{(2\pi)^2}{A}\sum_{\mathbf G_\parallel}\delta^2(\mathbf Q_\parallel-\mathbf G_\parallel).$$

This fixes $\mathbf Q_\parallel$ and leaves the normal component free: the scattering lies on rods. For round patches of a hexagonal lattice, the power outside a window of $\pm0.1$ reciprocal-lattice units about the rod falls from 8.4% to 2.2% when the radius grows from 10 to 40 lattice constants.

Q: The remaining sum over depth has terms of modulus one. It does not converge, so what does "semi-infinite" mean?

A: Stop after $N$ layers. Multiplying the sum by $1-e^{ix}$ cancels all terms but the first and the last:

$$S_N=\frac{1-e^{iNx}}{1-e^{ix}}=\frac{1}{1-e^{ix}}-\frac{e^{iNx}}{1-e^{ix}} .$$

The first term belongs to the front face and the second to the rear face. The second keeps its size however large $N$ is. With $|1-e^{i\varphi}|^2=2-2\cos\varphi=4\sin^2(\varphi/2)$,

$$|S_N|^2=\frac{\sin^2(Nx/2)}{\sin^2(x/2)} .$$

Away from Bragg points the numerator averages to 1/2 over $N$, because $\cos Nx$ averages to zero. The mean is $1/[2\sin^2(x/2)]$, with equal shares from the two faces.

A real crystal absorbs. At glancing angle $\theta$, scattering from depth $nd$ adds a path $2nd/\sin\theta$. If intensity falls by $1/e$ over a length $\Lambda$, the amplitude falls by $e^{-n\kappa}$, with $\kappa=d/(\Lambda\sin\theta)$; the square root has removed the factor 2. Now the infinite sum exists:

$$S=\sum_{n=0}^\infty e^{(ix-\kappa)n}=\frac1{1-\rho e^{ix}},\qquad \rho=e^{-\kappa}.$$

The squared modulus of the denominator is

$$1-2\rho\cos x+\rho^2=(1-\rho)^2+2\rho(1-\cos x)=(1-\rho)^2+4\rho\sin^2\frac x2 .$$

Make the crystal infinitely thick first, so that the rear face goes dark, and then let $\kappa\to0$. For $x\neq2\pi m$,

$$|S|^2=\frac{1}{4\sin^2(x/2)} .$$

This is the lattice factor of the crystal truncation rod. The opposite order of limits would keep the rear face.

Q: That is an inverse squared sine. Where is the inverse-square decay?

A: It is the behaviour near a Bragg point. On the specular rod $\mathbf Q$ lies along the normal, with length $q$, and $x=qd$. Write $q=G+\delta$ with $Gd=2\pi m$, and $y=d\delta$. Then $\sin^2(x/2)=\sin^2(y/2)$, and

$$\sin\frac y2=\frac y2-\frac{y^3}{48}+\dots\;\Rightarrow\;4\sin^2\frac y2=y^2-\frac{y^4}{12}+\dots\;\Rightarrow\;|S|^2=\frac1{y^2}+\frac1{12}+O(y^2).$$

The leading term is $1/(d\delta)^2$. The relative correction is $y^2/12$ at first and reaches 10% at $|y|=1.06$, which is 0.17 of the distance between neighbouring peaks. Midway, $y=\pi$, the lattice factor is 1/4 whereas the inverse-square law gives $1/\pi^2=0.101$, too small by a factor 2.47.

Q: What supplies the missing intensity?

A: The tails of the other Bragg points. The claim is

$$f(x)\equiv\frac1{4\sin^2(x/2)}=\sum_{m=-\infty}^{\infty}\frac1{(x-2\pi m)^2}\equiv P(x).$$

To prove it, use $\sin u=2\sin\frac u2\cos\frac u2$ and $1=\sin^2\frac u2+\cos^2\frac u2$:

$$\frac1{\sin^2u}=\frac14\left[\frac1{\cos^2(u/2)}+\frac1{\sin^2(u/2)}\right].$$

With $u=x/2$ this reads $f(x)=\frac14[f(\frac x2)+f(\frac x2+\pi)]$. The sum $P$ obeys the same relation, since $\frac14P(\frac x2)$ collects the even $m$ and $\frac14P(\frac x2+\pi)$ the odd ones. The difference $D=f-P$ obeys it too. The poles cancel in $D$, so it is continuous and periodic, and $|D|$ has a largest value $M$. The relation gives $M\le\frac14(M+M)=M/2$, hence $M=0$.

Midway, the two nearest peaks supply $2/\pi^2=0.203$ of the 0.250, and all the others together 0.047.

Q: A detector sees $|F|^2|S|^2$. Does $F$ spoil the law?

A: It tilts it. For $F(G)\neq0$ and small $\delta$, $|F(G+\delta)|^2=|F|^2+2\,\mathrm{Re}(F^*F')\delta+\dots$, and $F^*F'=|F|^2F'/F$. Therefore

$$|F|^2|S|^2=\frac{|F(G)|^2}{(d\delta)^2}\left[1+2\,\mathrm{Re}\!\left(\frac{F'}{F}\right)_{\!G}\delta+O(\delta^2)\right].$$

The leading law survives, with a linear difference between the two sides of the peak.

Take the specular rod of Ga-polar GaN(0001), with rough lattice parameters $a=0.319$ nm and $c=0.519$ nm and the ideal internal parameter $u=0.375$. The two Ga–N bilayers in a cell differ only in lateral position and orientation, which this rod does not sense. Hence $d=c/2=0.2595$ nm, and the first Bragg point, 0002, lies at $G=2\pi/d=24.21$ nm$^{-1}$. With Ga on top, N lies deeper by $h=(\frac12-u)c=0.0649$ nm $=d/4$:

$$F(q)=f_{\rm Ga}+f_{\rm N}e^{iqh},\qquad Gh=\frac\pi2,\qquad F(G)=f_{\rm Ga}+if_{\rm N}.$$

The form factors come from spherically averaged Hartree–Fock free atoms in the def2-TZVP basis, with spin polarization, bonding, correlation and relativistic changes of density left out. Spin polarization alone would raise the nitrogen value at $G$ by about 4%. The atoms used here give $f_{\rm Ga}=25.16$ and $f_{\rm N}=4.55$ electrons at $G$, so $|F(G)|^2=25.16^2+4.55^2\approx654$. The larger def2-QZVP basis raises $|F(G)|^2$ by 0.1%. Spin-polarized atoms raise it by 0.3% and move the slope coefficient below from $-0.046$ to $-0.047$ nm. The four-digit values that follow therefore serve to trace the arithmetic and are not accurate to the last digit.

The coefficient $2\,\mathrm{Re}(F'/F)$ is $-0.046$ nm: the linear term lowers the intensity by 4.6% at $\delta=+1$ nm$^{-1}$ and raises it by as much at $-1$ nm$^{-1}$. Differentiating the nitrogen phase gives $ihf_{\rm N}e^{iGh}=-hf_{\rm N}$, which contributes $-2hf_{\rm N}f_{\rm Ga}/|F|^2=-0.023$ nm. That is about half; the fall of the form factors supplies the rest.

Q: You chose where to cut the crystal. Can a result about its surface be independent of that choice?

A: Near the Bragg point it is, to leading order. Cut instead so that N stands on top, a distance $uc$ above its Ga. The nitrogen phase changes from $e^{iqh}$ to $e^{-iquc}$. Since $h+uc=d$, the two differ by $e^{-iqd}$, which is 1 at $G$. Midway to 0004 it is $e^{-3\pi i}=-1$, and the interference of Ga and N changes sign. The intensity there is about 1.5 times larger for the N-top cut, with both surfaces unrelaxed. The difference between the terminations vanishes at the Bragg point and grows at first in proportion to $\delta$. Midway, where the interference is reversed, the rod is weak.

Q: How weak? I want a reflectivity.

A: Integrate the cross-section over the outgoing directions of the specular rod. The outgoing wave vector has length $k$ and normal component $k\sin\theta$, so $d\Omega=d^2Q_\parallel/(k^2\sin\theta)$. The delta function gives

$$\sigma=r_e^2|F|^2|S|^2\,\frac{N_s(2\pi)^2}{A\,k^2\sin\theta}.$$

The surface intercepts a beam of cross-section $N_sA\sin\theta$. Dividing, and using $k\sin\theta=q/2$,

$$R=\frac{(2\pi)^2r_e^2|F|^2|S|^2}{A^2k^2\sin^2\theta}=g^2|S|^2,\qquad g=\frac{4\pi r_e|F|}{qA}.$$

So $g$ is the reflection amplitude of a single layer. The scale can be compared with optics. For a continuum of electron density $\varrho$, set $F=\varrho Ad$ and $|S|^2=1/(qd)^2$; then $R=(4\pi r_e\varrho)^2/q^4$. The refractive index, $n^2=1-4\pi r_e\varrho/k^2$, gives inside the medium $q'^2=q^2-q_c^2$ with $q_c^2=16\pi r_e\varrho$. The Fresnel amplitude is

$$\frac{q-q'}{q+q'}=\frac{q_c^2}{(q+q')^2}\approx\frac{q_c^2}{4q^2}\qquad(q\gg q_c),$$

and its square is the same expression.

For the GaN rod, $A=0.0881$ nm$^2$ and $g(G)=4.244\times10^{-4}$. At $\delta=0.5$ nm$^{-1}$ the lattice factor is 59.48 and $|F|^2$ has fallen from 653.9 to 639.0:

$$R=(4.244\times10^{-4})^2\,\frac{639.0}{653.9}\left(\frac{24.21}{24.71}\right)^2 59.48=1.00\times10^{-5}.$$

At a wavelength of 0.154 nm this offset moves $2\theta$ from 34.52° to 35.26°. At $\delta=1$ nm$^{-1}$, $R=2.37\times10^{-6}$; midway to 0004 it is $1.2\times10^{-8}$.

Q: The first two values differ by a factor 4.24. Doubling the distance should give 4.

A: Three factors make up the ratio. The lattice factor falls by $59.48/14.93=3.98$, slightly less than 4 because of the constant $1/12$. The structure factor contributes $639.0/624.4=1.023$, and the $1/q^2$ in $g^2$ contributes $(25.21/24.71)^2=1.041$. Their product is 4.24. The quantity to compare with the inverse-square law is therefore $Rq^2/|F|^2$. On the low-$q$ side the last two factors act the other way.

Q: Going inward, $1/\delta^2$ diverges. A reflectivity cannot.

A: Absorption rounds the divergence. For small $y$ and $\kappa$ the lattice factor becomes $1/(\kappa^2+y^2)$, a Lorentzian. With rough dispersion corrections $f'=-1.3$ and $f''=0.8$ electrons for Ga, the attenuation length is 33 µm and $\kappa=2.66\times10^{-5}$. The peak would be $g^2/\kappa^2\approx255$, which is impossible for a reflectivity. Single scattering fails before absorption acts.

Let $r$ be the reflection amplitude of the whole crystal. Adding one layer on top leaves a semi-infinite crystal unchanged. The layer reflects with $-ig$ and transmits with $1-ig_0\approx e^{-ig_0}$. Forward scattering has no momentum transfer, so all 38 electrons per cell act in phase and $g_0=4\pi r_e\,38/(qA)=6.31\times10^{-4}$. The sign follows from the index below one, which reduces the phase advance per layer by $g_0$. Summing the echoes between the new layer and the old crystal,

$$r=-ig+\frac{e^{iY}r}{1+ig\,e^{iy}r},\qquad Y=y-2g_0 .$$

The phase of $F$ is dropped: for real form factors it enters oppositely in reflection from above and from below, and $|r|$ does not depend on it. Multiply by the denominator and keep first order in $g$ and $Y$:

$$r+igr^2=-ig+(1+iY)r\;\Rightarrow\;gr^2-Yr+g=0 .$$

With $X=Y/2g$ the solutions are $r=X\pm\sqrt{X^2-1}$. For $|X|\le1$ both have modulus one: total reflection when absorption is neglected. Outside, the solution that decays is

$$R=\left(|X|-\sqrt{X^2-1}\right)^2=\frac1{4X^2}\left(1+\frac1{2X^2}+\dots\right).$$

The leading term is $g^2/Y^2$, the kinematic tail about a shifted centre. The half-width is $2g/d=0.0033$ nm$^{-1}$ and the refraction shift is $2g_0/d=0.0049$ nm$^{-1}$. Both leave out $f'$; including it lowers them to 0.0031 and 0.0047 nm$^{-1}$. A numerical summation of all reflections between layers, with absorption spread evenly in depth, gives a peak reflectivity of 0.94. Three half-widths from the shifted centre it gives 0.0294, against 0.0278 from the kinematic tail. In GaN the absorption occurs almost entirely at the Ga atoms. On the low-$q$ side of the peak the standing wave has its nodes near them, which raises the peak reflectivity to about 0.98 for atoms at rest, or about 0.97 once thermal motion and the weak absorption of nitrogen are included.

At $\delta=0.5$ nm$^{-1}$ the same summation exceeds the ideal rod by 1.9%. The shift alone predicts $(0.5/0.4951)^2-1=2.0\%$, so nearly all of it disappears when $\delta$ is measured from the refracted peak.

Q: How do I know that the abrupt surface causes the inverse square? It might be a property of any half-crystal.

A: Soften the edge and see. Above the full layers, let layer $n=1,2,\dots$ have mean occupancy $\beta^n$. Assume that the mean occupancy governs the rod and that lateral fluctuations scatter elsewhere. With $\zeta=e^{ix}$ these layers carry phases $\zeta^{-n}$, and the total is

$$\frac1{1-\zeta}+\frac{\beta\zeta^{-1}}{1-\beta\zeta^{-1}}=\frac{(1-\beta\zeta^{-1})+(\beta\zeta^{-1}-\beta)}{(1-\zeta)(1-\beta\zeta^{-1})}=\frac{1-\beta}{(1-\zeta)(1-\beta\zeta^{-1})}.$$

Squaring multiplies the sharp rod by

$$\frac{(1-\beta)^2}{(1-\beta)^2+4\beta\sin^2(x/2)} .$$

For a wide edge, $\beta$ close to 1, there is a range $1-\beta\ll|y|\ll1$ in which this factor is $(1-\beta)^2/(\beta y^2)$, and the rod falls as $1/y^4$. Direct summation with $\beta=0.97$ gives an exponent of $-3.95$ between $y=0.2$ and 0.4. The sharp edge gives $-2.00$ between 0.02 and 0.04.

Still closer to the peak, $|y|\ll1-\beta$, the factor tends to one and the inverse square returns. There the rod probes depths much larger than the width of the edge, which then looks sharp.

Q: Suppose I measure a GaN epilayer. What breaks first?

A: Among the assumptions examined here, that of infinite thickness. The lattice parameters and wavelength above are roughly those of GaN measured with a copper tube, and 2 µm is an ordinary thickness for an epilayer. Counting the way in and out, intensity from depth falls by $1/e$ over $\Lambda\sin\theta/2\approx4.9$ µm at 0002. A wafer some hundreds of micrometres thick is semi-infinite in this sense; a 2 µm film is not. If its rear face is as sharp as the front and the substrate does not contribute, the rod averaged over thickness fringes is 1.67 times the semi-infinite one at $\delta=0.5$ nm$^{-1}$. A real interface with a substrate will differ from that idealization.

The other effects, each taken alone and relative to the ideal rod, are these at $\delta=0.5$ and 2 nm$^{-1}$:

- Unpolarized beam, as from a tube without a monochromator, instead of a field perpendicular to the scattering plane: the factor $(1+\cos^2 2\theta)/2$ gives $-17\%$ and $-19\%$.
- Anomalous dispersion of Ga: about $-11\%$ at both offsets. With the phase $e^{iqz}$ used here, absorption requires the form factor $f_{\rm Ga}+f'-if''$ with $f''>0$. The numerical output below uses $+if''$ in this one line and therefore lists about $-9\%$.
- Thermal motion, with a rough mean-square displacement of $4\times10^{-5}$ nm$^2$: $-2.4\%$ and $-2.7\%$.
- Roughness with $\beta=0.3$, or 0.20 nm rms: $-1.0\%$ and $-14\%$.
- Top bilayer displaced outward by 2% of $d$: $-3.3\%$ and $-13\%$.

The first three mostly rescale the rod and hardly change its slope. The last two are surface effects and grow between these two offsets. For the displaced bilayer the reason is short. An outward shift $\varepsilon$ replaces the first term of $S$, which is 1, by $e^{-iq\varepsilon}$. Relative to $S$, the amplitude becomes

$$1+(1-e^{ix})(e^{-iq\varepsilon}-1)\approx1+(-iy)(-iq\varepsilon)=1-yq\varepsilon ,$$

which is linear in $y$ and changes sign across the peak. This holds for small $y$ only. Midway to 0004, $1-e^{ix}=2$ and the intensity is multiplied by $|2e^{-iq\varepsilon}-1|^2=5-4\cos q\varepsilon=1.07$, so the loss has turned into a small gain. The roughness and displacement are illustrative values, not measurements. Mosaic spread, strain gradients and dislocations are left out; they can broaden the peak and add diffuse intensity over the inner part of the rod.

Q: So where may I look for the inverse square?

A: At offsets well above the 0.003–0.005 nm$^{-1}$ of extinction and refraction, and well below the 4.1 nm$^{-1}$ at which the lattice factor alone is 10% off. The beam must also be well monochromated. In a $\theta$–$2\theta$ scan with a bare copper tube, the Lorentzian tails of the K$\alpha$ lines, some 2–3 eV wide, are Bragg-reflected into the same angle. That background also falls as $1/\delta^2$, and a rough estimate puts it at about five times the rod for $\delta$ between 0.2 and 1 nm$^{-1}$. The surface must be sharp on the scale $1/|\delta|$. For the semi-infinite rod without fringes, the crystal must also be thick compared with 4.9 µm; a thinner film with two sharp faces follows the inverse square only in the average over its fringes. After division by $|F|^2/q^2$, and by the polarization factor if the beam is unpolarized, the ideal lattice factor at $\delta=1$ nm$^{-1}$ is 14.93 against 14.85 from the inverse-square law, a difference of 0.6%. For the surface assumed here, roughness and relaxation are larger than that. The remaining values along the rod are in the numerical output below.

## Computed values

```
GaN a, c (rough inputs): 0.319, 0.519 nm; u = 0.375
Wavelength: 0.154 nm
Layer spacing d: 0.2595 nm; bilayer height: 0.0649 nm
Surface cell area A: 0.08813 nm^2
Bragg point G (0002): 24.2127 1/nm; 2theta = 34.522 deg
f_Ga(G), f_N(G): 25.164, 4.545 electrons
|F(G)|^2: 653.90 electrons^2
Asymmetry 2Re(F'/F) at G: -0.04625 nm
Rod: delta(1/nm), 2theta(deg), |S|^2, 1/(d delta)^2, |F|^2, R
  0.250  34.890  237.6827  237.5994  646.39  4.1452e-05
  0.500  35.258  59.4832  59.3998  638.97  1.0048e-05
  1.000  35.995  14.9336  14.8500  624.40  2.3684e-06
  2.000  37.475  3.7970  3.7125  596.36  5.3209e-07
  12.106  52.858  0.2500  0.1013  387.47  1.1857e-08
Lattice factor 10% above inverse square at x = 1.0643 rad
  that offset: 4.102 1/nm = 0.1694 of peak spacing
Midway lattice factor / inverse square: 2.4674
Midway intensity, N-top / Ga-top: 1.5168
Explicit-sum exponent, sharp edge: -1.9998
Explicit-sum exponent, graded edge (beta=0.97): -3.9465
Expansion constant after 1/y^2: 0.08334
Undamped slab / rod, mean: 2.0000
Power outside rod window, patch radius 10a: 0.0843
Power outside rod window, patch radius 40a: 0.0220
Fresnel check, rod / exact: 0.999445
Ga dispersion f', f'' (rough): -1.3, 0.8 electrons
Attenuation length: 32.94 um
Damping kappa at G: 2.655e-05; kappa/d = 1.023e-04 1/nm
Layer strengths g, g0 at G: 4.2437e-04, 6.3062e-04
Extinction half-width w: 0.00327 1/nm
Refraction peak shift: 0.00486 1/nm
Peak R, kinematic with absorption: 255.4
Peak R, multiple scattering: 0.9394
R at 3w from shifted peak: 0.02936; kinematic 0.02778
Roughness beta: 0.3; rms height 0.203 nm
Thermal mean-square displacement (rough): 4.0e-05 nm^2
Top-bilayer outward shift: 0.00519 nm; film: 2.0 um
Effect / ideal rod at delta = 0.5 and 2.0 1/nm:
  absorption alone: 1.00003, 1.00002
  refraction+extinction+absorption: 1.01934, 1.00443
  anomalous dispersion: 0.91363, 0.91050
  thermal motion: 0.97587, 0.97289
  roughness: 0.98981, 0.86114
  top-bilayer relaxation: 0.96704, 0.86789
  epilayer rear face, fringe mean: 1.66964, 1.68519
```
